# Wigner's average of the squared 6j symbol and its first correction

## Definitions and conventions

Three angular momenta with quantum numbers $j_1,j_2,j_3$ are coupled to a total $J_q$. The intermediate sum may be taken as $\mathbf J_{12}=\mathbf J_1+\mathbf J_2$ or as $\mathbf J_{23}=\mathbf J_2+\mathbf J_3$; in both cases $\mathbf J=\mathbf J_{12}+\mathbf J_3$. The squared 6j symbol

$$S(j_{23})=\begin{Bmatrix} j_1&j_2&j_{12}\\ j_3&J_q&j_{23}\end{Bmatrix}^2$$

fixes the probability of finding $j_{23}$ in a state with sharp $j_{12}$ and $J_q$:

$$P(j_{23})=(2j_{12}+1)(2j_{23}+1)\,S(j_{23}),\qquad \sum_{j_{23}}P(j_{23})=1. \tag{1}$$

This is the usual normalization of the 6j symbol as a recoupling coefficient. The program tests it against explicit spin matrices for small spins.

Lengths are measured in $\hbar$. To a quantum number $j$ belongs the length $j+\tfrac12$, written $J_1,J_2,J_3,J,J_{12},J_{23}$. The reason is that $j(j+1)=(j+\tfrac12)^2-\tfrac14$, so for large $j$ the length of the vector is $j+\tfrac12$ up to a term of order $1/j$. It also follows that $2j+1$ is twice the length.

The six lengths are the edges of a tetrahedron of volume $V$. The claim is that, for large spins and away from flat tetrahedra,

$$\langle S\rangle\simeq\frac{1}{24\pi V}, \tag{2}$$

where $V$ is the numerical value in units of $\hbar^3$. The average runs over neighbouring values of $j_{23}$, which differ by one, with the other five labels fixed. Equation (2) does not describe a single symbol.

## Why the dihedral angle is uniform

Let $\varphi$ be the angle between the parts of $\mathbf J_2$ and $\mathbf J_3$ perpendicular to $\mathbf J_{12}$. In classical mechanics the length $J_{12}$, used as a generator, rotates $\mathbf J_1$ and $\mathbf J_2$ together about the direction of $\mathbf J_{12}$. It leaves $\mathbf J_{12}$, $\mathbf J_3$ and therefore $\mathbf J$ fixed. A rotation through $\alpha$ shifts $\varphi$ by $\alpha$, up to sign.

The corresponding quantum operator is $\exp[-i\alpha(\hat{\mathbf J}_{12}^2+\tfrac14)^{1/2}]$. On a state of sharp $j_{12}$ it gives only the phase $\exp[-i\alpha(j_{12}+\tfrac12)]$, so no probability changes. At leading semiclassical order the operator moves the classical density along the rotation. A density that is unchanged by every shift of $\varphi$ is uniform:

$$dP=\frac{d\varphi}{2\pi},\qquad 0\le\varphi<2\pi. \tag{3}$$

This is the assumption of the vector model. It requires all the vectors to be long, since a small quantum number has no useful classical direction.

## From the angle to the volume

Let $p_2,p_3$ be the components of $\mathbf J_2,\mathbf J_3$ along $\mathbf J_{12}$, and $h_2,h_3$ their perpendicular lengths. Squaring $\mathbf J_1=\mathbf J_{12}-\mathbf J_2$ and $\mathbf J=\mathbf J_{12}+\mathbf J_3$ gives

$$p_2=\frac{J_{12}^2+J_2^2-J_1^2}{2J_{12}},\qquad p_3=\frac{J^2-J_{12}^2-J_3^2}{2J_{12}},\qquad h_i^2=J_i^2-p_i^2. \tag{4}$$

None of these depends on $\varphi$. Since $\mathbf J_2\cdot\mathbf J_3=p_2p_3+h_2h_3\cos\varphi$,

$$J_{23}^2=J_2^2+J_3^2+2p_2p_3+2h_2h_3\cos\varphi. \tag{5}$$

The volume is one sixth of a triple product. On inserting $\mathbf J_1=\mathbf J_{12}-\mathbf J_2$, the term with $\mathbf J_2$ twice vanishes, and

$$V=\tfrac16|\mathbf J_1\cdot(\mathbf J_2\times\mathbf J_3)|=\tfrac16|\mathbf J_{12}\cdot(\mathbf J_2\times\mathbf J_3)|=\tfrac16J_{12}h_2h_3|\sin\varphi|. \tag{6}$$

Differentiating (5) gives $2J_{23}\,dJ_{23}=-2h_2h_3\sin\varphi\,d\varphi$. Equation (6) replaces $h_2h_3|\sin\varphi|$ by $6V/J_{12}$, so

$$\left|\frac{d\varphi}{dJ_{23}}\right|=\frac{J_{12}J_{23}}{6V}. \tag{7}$$

The angles $\varphi$ and $-\varphi$ describe mirror images with the same $J_{23}$. Both contribute, which doubles the factor $1/(2\pi)$ of (3):

$$\rho(J_{23})=2\cdot\frac1{2\pi}\left|\frac{d\varphi}{dJ_{23}}\right|=\frac{J_{12}J_{23}}{6\pi V}. \tag{8}$$

Each label $j_{23}$ represents the unit interval of length from $j_{23}$ to $j_{23}+1$, centred on $j_{23}+\tfrac12$. Where $\rho$ varies slowly, the probability of the interval is $\rho$ at its centre. The locally averaged quantum probability is $(2J_{12})(2J_{23})\langle S\rangle$, so

$$4J_{12}J_{23}\langle S\rangle=\frac{J_{12}J_{23}}{6\pi V}\quad\Longrightarrow\quad\langle S\rangle=\frac1{24\pi V}.$$

The factor 24 is the product of 4 from the two multiplicities and 6 from the volume.

## The oscillation that is averaged away

The vector model adds the probabilities of the two mirror images. Quantum mechanics adds their amplitudes, and the interference appears in the Ponzano–Regge formula. It is taken here as a known result, is not needed for (2), and is compared with exact values by the program:

$$S\simeq\frac{\cos^2\Phi}{12\pi V}=\frac{1+\cos2\Phi}{24\pi V},\qquad \Phi=\sum_{\text{edges}}J_i\theta_i+\frac\pi4. \tag{9}$$

Here $\theta_i$ is the exterior dihedral angle at edge $i$, the angle between the outward normals of the two faces meeting there. A single square therefore lies between zero and about twice the smooth value.

To find how fast the phase turns, $\Phi$ must be differentiated with respect to $J_{23}$. The angles change too, but their changes cancel. To see this, let face $a$ have area $A_a$ and outward unit normal $\mathbf n_a$. For a closed surface $\sum_aA_a\mathbf n_a=0$. If faces $a,b$ share an edge of length $L_{ab}$, their heights above it are $2A_a/L_{ab}$ and $2A_b/L_{ab}$. As in (6),

$$V=\frac{2A_aA_b\sin\theta_{ab}}{3L_{ab}}. \tag{10}$$

From $\cos\theta_{ab}=\mathbf n_a\cdot\mathbf n_b$ one has $\sin\theta_{ab}\,d\theta_{ab}=-d(\mathbf n_a\cdot\mathbf n_b)$. Hence

$$\sum_{a<b}L_{ab}\,d\theta_{ab}=-\frac{2}{3V}\sum_{a<b}A_aA_b\,d(\mathbf n_a\cdot\mathbf n_b)=-\frac{1}{3V}\sum_{a,b}A_aA_b\,d(\mathbf n_a\cdot\mathbf n_b).$$

The terms $a=b$ could be added because $\mathbf n_a\cdot\mathbf n_a=1$ is constant. The last double sum equals $2(\sum_aA_a\,d\mathbf n_a)\cdot(\sum_bA_b\mathbf n_b)=0$. This is the Schläfli identity, and it leaves

$$\frac{\partial\Phi}{\partial J_{23}}=\theta_{23}. \tag{11}$$

One step in $j_{23}$ thus advances $2\Phi$ by about $2\theta_{23}$.

## Curvature and ripple in the local average

Let the window have weights $w_k$ at $j_{23}+k$, symmetric in $k$, with sum 1 and variance $\sigma^2=\sum_kw_kk^2$. Write $f(J_{23})=1/(24\pi V)$. Two effects separate the window average from $f$ at the centre.

The first is the curvature of $f$. In the Taylor series the linear term cancels by symmetry, and the quadratic term gives the relative change $\tfrac12\sigma^2f''/f$. To evaluate it, set $c=\cos\varphi$ and $s=|\sin\varphi|$. By (6), $f$ is proportional to $(1-c^2)^{-1/2}$, and by (5) $c'=J_{23}/(h_2h_3)$ and $c''=1/(h_2h_3)$. Two differentiations give

$$f'=f\,\frac{cc'}{s^2},\qquad \frac{f''}{f}=\frac{c'^2+cc''}{s^2}+\frac{3c^2c'^2}{s^4}. \tag{12}$$

The second effect is the remaining oscillation. If $\theta_{23}$ and $V$ are treated as constant across the window, the terms odd in $k$ cancel and

$$\sum_kw_k\cos(2\Phi_0+2k\theta_{23})=W\cos2\Phi_0,\qquad W=\sum_kw_k\cos(2k\theta_{23}).$$

Together,

$$\langle S\rangle_w\simeq\frac1{24\pi V}\left[1+\frac{\sigma^2}{2}\frac{f''}{f}+W\cos2\Phi_0\right]. \tag{13}$$

For $N$ equal weights, with $N$ odd, the geometric sum gives

$$W_{\rm flat}=\frac{\sin N\theta_{23}}{N\sin\theta_{23}},\qquad\sigma^2=\frac{N^2-1}{12}. \tag{14}$$

For binomial weights $w_k=2^{-12}\binom{12}{k+6}$ over 13 labels, the binomial theorem gives

$$W_{\rm bin}=e^{-12i\theta_{23}}\left(\frac{1+e^{2i\theta_{23}}}2\right)^{12}=\cos^{12}\theta_{23},\qquad\sigma^2=3. \tag{15}$$

If all spins are scaled up at fixed shape and fixed window, the curvature term falls as $1/j^2$, while the bound $1/(N\sin\theta_{23})$ on the constant-angle ripple of a flat window stays the same. A flat window must therefore be long compared with one label and short compared with the spins. Equation (13) is not a complete expansion in $1/j$. From one label to the next, $\theta_{23}$ and $V$ change by relative amounts of order $1/j$, and the terms neglected by holding them constant are of that order. For a flat window they can exceed the curvature term. To first order they contain the window only through $\sum_kw_kk\sin(2k\theta_{23})=-\tfrac12\,dW/d\theta_{23}$ and $\sum_kw_kk^2\cos(2k\theta_{23})=-\tfrac14\,d^2W/d\theta_{23}^2$. For the binomial weights both carry at least the factor $\cos^{10}\theta_{23}$, which is small when $\theta_{23}$ is near $90^\circ$. Corrections to (9) itself are not included.

## Worked example

Take $j_1=50$, $j_2=60$, $j_3=55$, $J_q=65$, $j_{12}=70$. The lengths are 50.5, 60.5, 55.5, 65.5 and 70.5. Equation (4) gives $p_2=43.122$, $p_3=-26.668$, $h_2=42.435$ and $h_3=48.673$.

For $j_{23}=60$, $J_{23}=60.5$, and (5) gives

$$\cos\varphi=\frac{60.5^2-60.5^2-55.5^2+2(43.122)(26.668)}{2(42.435)(48.673)}=-0.189,$$

so $\varphi=100.89^\circ$. Then

$$V=\tfrac16(70.5)(42.435)(48.673)\sin100.89^\circ=2.383\times10^4\,\hbar^3,$$

$$\frac1{24\pi V}=0.5565\times10^{-6}.$$

The exact single square is $1.0790\times10^{-6}$, nearly twice as large. From (9), $\cos2\Phi_0\simeq1.0790/0.5565-1=0.939$.

The curvature term follows from $c'=60.5/2065.4=0.0293$ and $c''=1/2065.4=4.84\times10^{-4}$. Equation (12) gives $f''/f=8.9\times10^{-4}$. With binomial weights the correction is $\tfrac32(8.9\times10^{-4})=0.13\%$, and the ripple is negligible because $\theta_{23}=91.55^\circ$. Carried with unrounded values, the prediction is $0.5573\times10^{-6}$, against the exact binomial average $0.5572\times10^{-6}$, a difference of one unit in the last digit.

For the flat window of 13 labels, (14) gives $W=0.072$ and a ripple of $0.072\times0.939=6.8\%$. The exact average divided by the equally weighted average of $f$ is 1.072, an excess of 7.2%.

The averages at five centres, in units of $10^{-6}$, are:

| $j_{23}$ | $1/(24\pi V)$ | single | flat | binomial |
|---|---|---|---|---|
| 40 | 0.7434 | 1.1441 | 0.7019 | 0.7454 |
| 50 | 0.6146 | 0.7124 | 0.6184 | 0.6156 |
| 60 | 0.5565 | 1.0790 | 0.6006 | 0.5572 |
| 70 | 0.5511 | 0.9949 | 0.5528 | 0.5520 |
| 80 | 0.6285 | 1.1748 | 0.6842 | 0.6321 |

When $f$ is averaged with the same binomial weights, which removes the curvature effect, the exact averages agree with it within 0.1% at all five centres. The flat averages deviate by up to 7.2%.

The constant-angle ripple is less accurate at the centres 40 and 80. At $j_{23}=40$ it gives $-4.3\%$ against an exact $-6.9\%$, and at $j_{23}=80$ it gives 3.7% against an exact 5.3%. Neither $\theta_{23}$ nor $V$ is constant across a window of 13 labels. Between the centres 70 and 80, $\theta_{23}$ falls from $82.17^\circ$ to $66.90^\circ$, about $1.5^\circ$ per label. With this average slope the neglected quadratic phase $k^2\,d\theta_{23}/dJ_{23}$ reaches about $55^\circ$ in magnitude at the window ends, $k=\pm6$, and over the same ten labels $f$ rises by 14%. To first order the quadratic phase replaces $\cos2\Phi_0$ in the $k$-th term by $\cos2\Phi_0-k^2(d\theta_{23}/dJ_{23})\sin2\Phi_0$. While the quadratic phase is small, its effect is therefore reduced where $\cos2\Phi_0$ is near 1, as at $j_{23}=60$, and the closer agreement there is partly owed to the phase at that centre. At $j_{23}=80$, $\cos2\Phi_0\simeq1.1748/0.6285-1=0.87$ is also near 1, yet the constant-angle ripple is less accurate there. The value of $\cos2\Phi_0$ at the centre therefore does not decide the accuracy by itself. The separate contributions of the neglected terms are not computed here.

The assumption (3) can also be examined without choosing a window. With $\cos\varphi$ taken from (5) for every allowed label, the exact distribution gives mean values of $\cos\varphi$, $\cos^2\varphi$ and $\cos^4\varphi$ of $-0.00003$, 0.50002 and 0.37529. These sums include the labels outside the classical range, where (5) gives $|\cos\varphi|>1$ and no real angle exists. Those labels carry 3.2% of the probability and so supply more than 0.032 of each even moment. A uniform angle gives 0, 0.5 and 0.375. The total probability of the labels 40 to 79 is 0.3972, against 0.3987 from the uniform angle.

## Where the estimate fails

Real tetrahedra exist for $|\cos\varphi|\le1$, here for $J_{23}$ between 17.597 and 92.582. At either end the tetrahedron is flat and $V=0$, so (2) diverges while the exact symbol stays finite. The density (8) remains integrable, because its integral is a difference of angles divided by $\pi$.

Near the upper end, at distance $\delta$ below it, $1-c\simeq c'\delta$ and $s^2\simeq2c'\delta$. The last term of (12) dominates and gives $f''/f\simeq3/(4\delta^2)$. The window must therefore be narrow compared with its distance from the end. The oscillation also stops averaging out: by (10), $\sin\theta_{23}$ vanishes with $V$ when the faces keep finite areas, so $2\theta_{23}$ approaches a multiple of $2\pi$ and neighbouring labels have nearly the same phase.

At $j_{23}=92$, whose length 92.5 lies just inside the range, the estimate is $6.40\times10^{-6}$ and the exact square is $1.13\times10^{-6}$, smaller by a factor of 5.7. Outside the range the vector model assigns no probability, whereas the exact distribution has 3.2% there in this example. The exact squares decrease steadily beyond the upper end and reach $3.3\times10^{-29}$ at $j_{23}=110$. The numerical check accompanying these notes covers both the averages and this failure.

## Values computed for the example and the checks

```
Labels j1, j2, j3, J, j12 (dimensionless): 50 60 55 65 70
Lengths J1, J2, J3, J, J12 (hbar): 50.5 60.5 55.5 65.5 70.5
Components p2, p3 along J12 (hbar): 43.122, -26.668
Perpendicular h2, h3 (hbar): 42.435, 48.673
Quantum range of j23: 15 to 115
Classical range of J23 (hbar): 17.597 to 92.582
Sum of exact probabilities: 1.0000000000
Small-spin recoupling, largest error: 9.5e-18
Probability of J23 in [60,61], counted angles: 0.009495
Same from J12*J23/(6 pi V), unit interval: 0.009495
Exact probability of the single label 60: 0.018409
Mean cos(phi)^1: exact -0.00003, uniform 0.00000
Mean cos(phi)^2: exact 0.50002, uniform 0.50000
Mean cos(phi)^4: exact 0.37529, uniform 0.37500
Probability of j23 = 40..79: exact 0.39722, uniform angle 0.39867
Local averages over 13 labels (6j squares in units of 1e-6):
j23=40: phi=132.68 deg, theta23=103.90 deg, V=17841.6 hbar^3
  1/(24 pi V)=0.7434, single exact=1.1441, flat mean=0.7019, binomial mean=0.7454
  exact/estimate, same weights: flat 0.9312, binomial 0.9998
j23=50: phi=117.23 deg, theta23=98.24 deg, V=21578.8 hbar^3
  1/(24 pi V)=0.6146, single exact=0.7124, flat mean=0.6184, binomial mean=0.6156
  exact/estimate, same weights: flat 0.9984, binomial 0.9999
j23=60: phi=100.89 deg, theta23=91.55 deg, V=23831.9 hbar^3
  1/(24 pi V)=0.5565, single exact=1.0790, flat mean=0.6006, binomial mean=0.5572
  exact/estimate, same weights: flat 1.0724, binomial 0.9999
j23=70: phi=82.63 deg, theta23=82.17 deg, V=24068.3 hbar^3
  1/(24 pi V)=0.5511, single exact=0.9949, flat mean=0.5528, binomial mean=0.5520
  exact/estimate, same weights: flat 0.9937, binomial 0.9998
j23=80: phi=60.41 deg, theta23=66.90 deg, V=21103.6 hbar^3
  1/(24 pi V)=0.6285, single exact=1.1748, flat mean=0.6842, binomial mean=0.6321
  exact/estimate, same weights: flat 1.0525, binomial 0.9992
Single exact/estimate, j23=40..80: min 0.0001, max 1.9989
Largest error of cos^2 law, spins 50-70: 0.0053
Largest error of cos^2 law, spins 10-14: 0.0155
Near-flat label j23=92: estimate 6.401e-6, exact 1.127e-6, ratio 5.68
Exact probability outside classical range: 0.03244
Exact 6j square at j23=110: 3.27e-29
```
